# Fractional conductance plateaus of a one-channel constriction at finite bias: test program

```python
"""Finite-bias conductance of a one-channel constriction.

Result under test: with a step-like transmission and only source-injected
electrons passing, dI/dV = beta * G0, where G0 = 2 e^2/h.
Symbols: V bias (volt); source potential beta*V and drain potential
-(1-beta)*V, in eV from equilibrium; top = barrier top (eV), fixed unless
stated otherwise. A current divided by G0 is in volt.
The smooth barrier is an inverted parabola, of stiffness K (eV/nm^2).
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, jn_zeros

# Rough parameters of a hafnium-oxide filament with a narrow constriction
beta, bias, top0 = 0.8, 0.5, 0.10
width, oxide, radius = 2.0, 5.0, 0.8          # nm
mass, temperature = 0.4, 300.0                # electron masses, K
permittivity, charge_radius = 20.0, 1.0       # relative, nm
series_ohm, scatter_fs = 1000.0, 20.0
heat_cond, heat_radius = 10.0, 5.0            # W/(m K), nm
breakdown = 5.0                               # MV/cm, rough
oxide_barrier, cell_area, k_fermi = 2.0, 1000.0, 10.0  # eV, nm^2, 1/nm

G0 = 2 * c.e**2 / c.h
kB = c.k / c.e
hbar2_m0 = c.hbar**2 / (c.m_e * c.e) * 1e18    # eV nm^2
h_fs = c.h / c.e * 1e15                       # eV fs
hbar_fs = c.hbar / c.e * 1e15
K = 8 * top0 / width**2


def quantum(m):
    """hbar*omega of the inverted parabola, eV."""
    return np.sqrt(hbar2_m0 / m * K)


hw = quantum(mass)
a = 2 * np.pi / hw


def slope(func, x, h=1e-3):
    return (func(x + h) - func(x - h)) / (2 * h)


def step_rule(V, b, top):
    return b * (b * V > top) + (1 - b) * (-(1 - b) * V > top)


def state_sum(V, b, top, n=400000):
    """Current/G0 from explicit filling of k states in a cosine band."""
    k = (np.arange(n) + 0.5) * np.pi / n
    energy = top + 2 * (1 - np.cos(k))
    velocity = 2 * np.sin(k)
    from_source = velocity[energy < b * V].sum()
    from_drain = velocity[energy < -(1 - b) * V].sum()
    return (from_source - from_drain) * np.pi / n


# Sharp step: closed, source-only, fully open, reversed bias, other betas
cases = [(0.05, beta, 0.1), (0.5, beta, 0.1), (0.2, beta, -0.1),
         (0.7, beta, -0.1), (-0.7, beta, 0.1), (0.7, 0.3, 0.1),
         (0.7, 0.5, 0.1)]
for V, b, top in cases:
    counted = slope(lambda x: state_sum(x, b, top), V, 0.04)
    assert abs(counted - step_rule(V, b, top)) < 1e-3   # k-grid error
counted_plateau = slope(lambda x: state_sum(x, beta, top0), bias, 0.04)
step_current = state_sum(bias, beta, top0)
assert abs(step_current / bias - (beta - top0 / bias)) < 1e-3


# Transmission of the inverted parabola from the Schrodinger equation
def wave_transmission(eps, X=12.0):
    """eps = (E - top)/(hbar omega); outgoing wave integrated backwards."""
    p = np.sqrt(2 * eps + X * X)
    psi = p**-0.5 + 0j
    start = [psi, (1j * p - X / (2 * p * p)) * psi]
    sol = solve_ivp(lambda x, y: [y[1], -(2 * eps + x * x) * y[0]],
                    (X, -X), start, method="DOP853", rtol=1e-9, atol=1e-11)
    f, df = sol.y[:, -1]
    incident = 0.5 * (f + (df - X / (2 * p * p) * f) / (1j * p))
    return 1 / (p * abs(incident)**2)


for E in (0.0, beta * bias, -(1 - beta) * bias, top0):
    exact = expit(a * (E - top0))
    assert abs(wave_transmission((E - top0) / hw) / exact - 1) < 2e-3


# Smooth barrier at zero temperature
def cold_current(V):
    return quad(lambda E: expit(a * (E - top0)),
                -(1 - beta) * V, beta * V, epsabs=1e-12, epsrel=1e-11)[0]


s_gap = beta * bias - top0
d_gap = top0 + (1 - beta) * bias
cold_closed = (np.logaddexp(0, a * s_gap) - np.logaddexp(0, -a * d_gap)) / a
assert abs(cold_current(bias) - cold_closed) < 1e-9
cold_error = -beta * expit(-a * s_gap) + (1 - beta) * expit(-a * d_gap)
assert abs(slope(cold_current, bias) - beta - cold_error) < 1e-6


# Finite temperature
def warm_current(V, top=top0, T=temperature, m=mass, sharp=False):
    E = np.linspace(top if sharp else -2.5, 2.5, 20001)
    trans = 1.0 if sharp else expit(2 * np.pi / quantum(m) * (E - top))
    fs = expit(-(E - beta * V) / (kB * T))
    fd = expit(-(E + (1 - beta) * V) / (kB * T))
    return simpson(trans * (fs - fd), x=E)


def thermal_average(mu):
    E = np.linspace(-2.5, 2.5, 20001)
    f = expit(-(E - mu) / (kB * temperature))
    weight = f * (1 - f) / (kB * temperature)
    return simpson(expit(a * (E - top0)) * weight, x=E)


for V in (0.1, 0.2, bias):
    averaged = (beta * thermal_average(beta * V)
                + (1 - beta) * thermal_average(-(1 - beta) * V))
    assert abs(slope(warm_current, V) - averaged) < 1e-4
    thermal_step = (beta * expit((beta * V - top0) / (kB * temperature))
                    + (1 - beta) * expit((-(1 - beta) * V - top0)
                                         / (kB * temperature)))
    numeric = slope(lambda x: warm_current(x, sharp=True), V)
    assert abs(numeric - thermal_step) < 1e-4
warm_G = slope(warm_current, bias)
light_G = slope(lambda x: warm_current(x, m=0.1), bias)


# Uniform field across the oxide: the top moves with bias
def tilted_top(V):
    return top0 + (V / oxide)**2 / (2 * K)


z = np.linspace(-3, 3, 100001)


def tilted_step_current(V):
    profile = top0 - 0.5 * K * z**2 - V / oxide * z
    return beta * V - profile.max()


tilt_G = beta - bias / (K * oxide**2)
assert abs(slope(tilted_step_current, bias) - tilt_G) < 1e-5


def tilted_warm(V):
    return warm_current(V, top=tilted_top(V))


# Electron charge in the constriction: the top rises with filling
def transit(eps):
    """Time in fs to cross the barrier at energy eps above its top."""
    return 2 * hbar_fs / hw * np.arcsinh(np.sqrt(top0 / eps))


def speed(x, eps):
    return np.sqrt(2 * (eps + 0.5 * K * x * x) * hbar2_m0 / mass) / hbar_fs


direct_time = quad(lambda x: 1 / speed(x, s_gap), -width / 2, width / 2)[0]
assert abs(direct_time / transit(s_gap) - 1) < 1e-8
U = c.e / (4 * np.pi * c.epsilon_0 * permittivity * charge_radius * 1e-9)


def electrons(s):
    # eps = q^2 removes the weak singularity at the top
    return quad(lambda q: 4 * q * transit(q * q) / h_fs, 0, np.sqrt(s),
                epsabs=1e-12, epsrel=1e-10)[0]


def charged_current(V):
    return brentq(lambda s: s + U * electrons(s) - beta * V + top0,
                  1e-6, 1.0, xtol=1e-13)


s_charged = charged_current(bias)
charge_G = beta / (1 + U * 2 * transit(s_charged) / h_fs)
assert abs(slope(charged_current, bias) - charge_G) < 1e-5


# Second subband of a hard-wall cylinder
def radial_level(m_ang, n=800):
    h = 1 / (n + 0.5)
    i = np.arange(n)
    r = (i + 0.5) * h
    diag = (2 * i + 1) * h / (r * h * h) + m_ang**2 / r**2
    off = -(i[:-1] + 1) * h / (h * h * np.sqrt(r[:-1] * r[1:]))
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


zero0, zero1 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]
assert abs(radial_level(0) / zero0**2 - 1) < 5e-3   # grid error
assert abs(radial_level(1) / zero1**2 - 1) < 5e-3
subband_gap = hbar2_m0 / (2 * mass * radius**2) * (zero1**2 - zero0**2)
second_above = top0 + subband_gap - beta * bias
second_T = expit(-a * second_above)

# Series resistance: slope against the total applied voltage
up, down = bias + 0.01, bias - 0.01
I_up, I_down = [G0 * (beta * v - top0) for v in (up, down)]
series_G = (I_up - I_down) / (up - down + series_ohm * (I_up - I_down)) / G0
assert abs(series_G - beta / (1 + beta * G0 * series_ohm)) < 1e-9

# Heating, scattering, oxide leakage and field
current = G0 * warm_current(bias)
power = current * bias
heating = power / (2 * np.pi * heat_cond * heat_radius * 1e-9)
hot_G = slope(lambda x: warm_current(x, T=temperature + heating), bias)
scatter = 1 - np.exp(-transit(s_gap) / scatter_fs)
decay = np.sqrt(2 * mass * (oxide_barrier - bias / 2) / hbar2_m0)
leak_G = k_fermi**2 * cell_area / (4 * np.pi) * np.exp(-2 * decay * oxide)

print(f"beta {beta}, bias {bias} V, barrier top {top0} eV")
print(f"barrier width {width} nm, oxide {oxide} nm, radius {radius} nm")
print(f"mass {mass} electron masses, temperature {temperature} K")
print(f"G0 = {G0*1e6:.3f} uS")
print(f"ideal plateau beta*G0 = {beta*G0*1e6:.3f} uS")
print(f"inverse plateau = {1/(beta*G0)/1e3:.3f} kohm")
print(f"plateau from state sum = {counted_plateau:.4f} G0")
print(f"source potential = {beta*bias:.3f} eV")
print(f"drain potential = {-(1-beta)*bias:.3f} eV")
print(f"source above top s = {s_gap:.3f} eV")
print(f"drain below top d = {d_gap:.3f} eV")
print(f"threshold for top +0.1 eV = {top0/beta:.3f} V")
print(f"threshold for top -0.1 eV = {top0/(1-beta):.3f} V")
print(f"ideal reversed-bias plateau = {(1-beta)*G0*1e6:.3f} uS")
print(f"ideal step current = {G0*s_gap*1e6:.3f} uA")
print(f"ideal step I/V = {s_gap/bias:.3f} G0")
print(f"barrier stiffness K = {K:.3f} eV/nm^2")
print(f"hbar omega = {hw:.4f} eV, a = {a:.2f} 1/eV")
print(f"1/a = {1/a:.4f} eV, kT = {kB*temperature:.4f} eV")
print(f"transmission at equilibrium potential = {expit(-a*top0):.4f}")
print(f"smooth barrier, 0 K: G = {beta+cold_error:.5f} G0")
print(f"smooth barrier, 300 K: G = {warm_G:.5f} G0")
print(f"smooth barrier, 300 K: I = {current*1e6:.3f} uA")
print("bias V | step 0 K | smooth 300 K | smooth+field 300 K (G/G0)")
for V in (0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6):
    print(f"{V:.2f} | {step_rule(V, beta, top0):.3f} | "
          f"{slope(warm_current, V):.3f} | {slope(tilted_warm, V):.3f}")
print(f"mass 0.1, 300 K: G = {light_G:.5f} G0")
print(f"field raises top by {tilted_top(bias)-top0:.4f} eV")
print(f"sharp step with field: G = {tilt_G:.4f} G0")
print(f"charging energy (rel. permittivity {permittivity}) = {U:.4f} eV")
print(f"passing electrons in constriction = {electrons(s_charged):.3f}")
print(f"charge raises top by {U*electrons(s_charged):.4f} eV")
print(f"sharp step with charge: G = {charge_G:.4f} G0")
print(f"subband spacing = {subband_gap:.3f} eV")
print(f"second top above source = {second_above:.3f} eV")
print(f"second-subband transmission at source = {second_T:.1e}")
print(f"with series {series_ohm:.0f} ohm: G = {series_G:.4f} G0")
print(f"power = {power*1e6:.2f} uW")
print(f"heat conductivity {heat_cond} W/(m K), radius {heat_radius} nm")
print(f"heating = {heating:.1f} K, then G = {hot_G:.5f} G0")
print(f"transit time = {transit(s_gap):.2f} fs")
print(f"scattering chance for {scatter_fs:.0f} fs = {scatter:.3f}")
print(f"oxide barrier {oxide_barrier} eV, cell area {cell_area:.0f} nm^2")
print(f"oxide leakage estimate = {leak_G:.1e} G0")
print(f"field over oxide = {bias/oxide*10:.2f} MV/cm")
print(f"field if all over barrier = {bias/width*10:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.1f} MV/cm")
print("no test failed")
```

It prints:

```
beta 0.8, bias 0.5 V, barrier top 0.1 eV
barrier width 2.0 nm, oxide 5.0 nm, radius 0.8 nm
mass 0.4 electron masses, temperature 300.0 K
G0 = 77.481 uS
ideal plateau beta*G0 = 61.985 uS
inverse plateau = 16.133 kohm
plateau from state sum = 0.8000 G0
source potential = 0.400 eV
drain potential = -0.100 eV
source above top s = 0.300 eV
drain below top d = 0.200 eV
threshold for top +0.1 eV = 0.125 V
threshold for top -0.1 eV = 0.500 V
ideal reversed-bias plateau = 15.496 uS
ideal step current = 23.244 uA
ideal step I/V = 0.600 G0
barrier stiffness K = 0.200 eV/nm^2
hbar omega = 0.1952 eV, a = 32.19 1/eV
1/a = 0.0311 eV, kT = 0.0259 eV
transmission at equilibrium potential = 0.0385
smooth barrier, 0 K: G = 0.80027 G0
smooth barrier, 300 K: G = 0.80089 G0
smooth barrier, 300 K: I = 23.231 uA
bias V | step 0 K | smooth 300 K | smooth+field 300 K (G/G0)
0.05 | 0.000 | 0.168 | 0.166
0.10 | 0.000 | 0.318 | 0.307
0.20 | 0.800 | 0.651 | 0.607
0.30 | 0.800 | 0.780 | 0.716
0.40 | 0.800 | 0.799 | 0.718
0.50 | 0.800 | 0.801 | 0.700
0.60 | 0.800 | 0.801 | 0.680
mass 0.1, 300 K: G = 0.80134 G0
field raises top by 0.0250 eV
sharp step with field: G = 0.7000 G0
charging energy (rel. permittivity 20.0) = 0.0720 eV
passing electrons in constriction = 0.761
charge raises top by 0.0548 eV
sharp step with charge: G = 0.7010 G0
subband spacing = 1.324 eV
second top above source = 1.024 eV
second-subband transmission at source = 4.8e-15
with series 1000 ohm: G = 0.7533 G0
power = 11.62 uW
heat conductivity 10.0 W/(m K), radius 5.0 nm
heating = 37.0 K, then G = 0.80113 G0
transit time = 3.70 fs
scattering chance for 20 fs = 0.169
oxide barrier 2.0 eV, cell area 1000 nm^2
oxide leakage estimate = 1.9e-15 G0
field over oxide = 1.00 MV/cm
field if all over barrier = 2.50 MV/cm
rough breakdown field = 5.0 MV/cm
no test failed
```
